# Is a meta-GGA fitted to hydrogen free of one-electron self-interaction?: verification in Python

```python
# Result under test: a meta-GGA that is right for the H atom still has a
# one-electron self-interaction error D = U + Exc on stretched H2+:
#     D(R) -> Dinf + 1/(4R),   Dinf = 5/32 + 2 Exc[n_H/2].
# Symbols: n density, U Hartree energy, Exc exchange-correlation energy,
# R internuclear distance, q fraction of an electron, zeta orbital exponent,
# s reduced gradient, tau kinetic energy density. Hartree atomic units.
import numpy as np
from numpy.polynomial import laguerre, legendre
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, scf
from pyscf.dft import libxc

EV = physical_constants["Hartree energy in eV"][0]
KIND = {"LSDA": "LDA", "PBE": "GGA", "TPSS": "MGGA", "SCAN": "MGGA"}
FULL = {"LSDA": "LDA,VWN", "PBE": "PBE,PBE",
        "TPSS": "TPSS,TPSS", "SCAN": "SCAN,SCAN"}


def xc_energy(code, kind, n, grad, w):
    """Energy of a fully spin-polarized one-orbital density."""
    keep = n > 1e-16
    n, grad, w = n[keep], grad[keep], w[keep]
    rho = np.zeros((2, 6, n.size))
    rho[0, 0], rho[0, 1], rho[0, 5] = n, grad, grad**2 / (8 * n)
    if kind == "LDA":
        rho = rho[:, 0]
    elif kind == "GGA":
        rho = rho[:, :4]
    exc = libxc.eval_xc(code, np.ascontiguousarray(rho), spin=1)[0]
    assert np.all(np.isfinite(exc))
    return float(np.dot(w, n * exc))


def scan_closed_form(n, grad, w):
    """SCAN exchange for one orbital, from spin scaling and F(s)."""
    keep = n > 1e-16
    m, g, w = 2 * n[keep], 2 * grad[keep], w[keep]
    s = g / (2 * (3 * np.pi**2)**(1 / 3) * m**(4 / 3))
    F = 1.174 * (1 - np.exp(-4.9479 / np.sqrt(np.maximum(s, 1e-12))))
    return float(-0.375 * (3 / np.pi)**(1 / 3) * np.dot(w, m**(4 / 3) * F))


def tail_blind_form(n, grad, w):
    """Semilocal form that is right for every fraction of an H atom."""
    keep = n > 1e-16
    return float(-10 * np.pi * np.dot(w[keep], n[keep]**4 / grad[keep]**2))


# ---------- atom and fractional atoms: radial quadrature ----------
x, wx = legendre.leggauss(300)
r = 15 * (x + 1)
w_r = 15 * wx * 4 * np.pi * r**2


def atom(q, zeta=1.0):
    n = q * zeta**3 * np.exp(-2 * zeta * r) / np.pi
    v = q * (1 / r - (zeta + 1 / r) * np.exp(-2 * zeta * r))
    return n, 2 * zeta * n, 0.5 * np.dot(w_r, n * v)


n1, g1, U1 = atom(1.0)
nh, gh, Uh = atom(0.5)
assert abs(U1 - 5 / 16) < 1e-9 and abs(Uh - U1 / 4) < 1e-9
E_atom = {f: xc_energy(FULL[f], KIND[f], n1, g1, w_r) for f in FULL}
E_half = {f: xc_energy(FULL[f], KIND[f], nh, gh, w_r) for f in FULL}
D_inf = {f: 2 * (Uh + E_half[f]) for f in FULL}
corr_atom = {}
for f in ("TPSS", "SCAN"):
    assert abs(E_atom[f] + U1) < 2e-4      # right for hydrogen
    assert D_inf[f] < -0.05                # wrong for two half atoms
    corr_atom[f] = xc_energy("," + f, "MGGA", n1, g1, w_r)
    assert abs(corr_atom[f]) < 1e-5
    assert abs(xc_energy("," + f, "MGGA", nh, gh, w_r)) < 1e-5
slater1 = xc_energy("LDA,", "LDA", n1, g1, w_r)
slater_half = xc_energy("LDA,", "LDA", nh, gh, w_r)
assert abs(slater_half - 0.5**(4 / 3) * slater1) < 1e-8
for n, g, ref in ((n1, g1, E_atom["SCAN"]), (nh, gh, E_half["SCAN"])):
    assert abs(scan_closed_form(n, g, w_r) - ref) < 1e-5
for q in (0.25, 0.5, 1.0):
    for zeta in (1.0, 1.3):
        n, g, U = atom(q, zeta)
        assert abs(tail_blind_form(n, g, w_r) + U) < 1e-7


# Relaxation of two distant half atoms through their orbital exponent
def relaxed_energy(zeta):
    n, g, U = atom(0.5, zeta)
    kinetic = np.dot(w_r, g**2 / (8 * n))
    nuclear = -np.dot(w_r, n / r)
    return 2 * (kinetic + nuclear + U
                + xc_energy("SCAN,SCAN", "MGGA", n, g, w_r))


best = minimize_scalar(relaxed_energy, bounds=(0.8, 1.4), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.fun + 0.5 * (1 - D_inf["SCAN"])**2) < 1e-5
assert abs(best.x - (1 - D_inf["SCAN"])) < 1e-3


# ---------- two centres: prolate spheroidal quadrature ----------
def spheroidal_grid(R, n_xi=90, n_eta=100):
    a, wa = legendre.leggauss(n_xi)
    u, wu = 0.5 * (a + 1), 0.5 * wa
    T = 40 / R
    b, wb = legendre.leggauss(n_eta)
    xi, eta = [c.ravel() for c in np.meshgrid(1 + T * u**2, b, indexing="ij")]
    w = np.outer(2 * T * u * wu, wb).ravel()
    return xi, eta, w * 2 * np.pi * (R / 2)**3 * (xi**2 - eta**2)


# Frozen model density (n_A + n_B)/2
frozen = {}
for R in (8.0, 12.0, 16.0):
    xi, eta, w = spheroidal_grid(R)
    ra, rb = R * (xi + eta) / 2, R * (xi - eta) / 2
    na, nb = np.exp(-2 * ra) / np.pi, np.exp(-2 * rb) / np.pi
    cosine = (ra**2 + rb**2 - R**2) / (2 * ra * rb)
    n = (na + nb) / 2
    g = np.sqrt(np.maximum(na**2 + nb**2 + 2 * na * nb * cosine, 1e-200))
    v = sum(1 / d - (1 + 1 / d) * np.exp(-2 * d) for d in (ra, rb)) / 2
    U = 0.5 * np.dot(w, n * v)
    J = 1 / R - np.exp(-2 * R) * (1 / R + 11 / 8 + 3 * R / 4 + R**2 / 6)
    assert abs(U - 5 / 32 - J / 4) < 1e-7
    shift = xc_energy("SCAN,SCAN", "MGGA", n, g, w) - 2 * E_half["SCAN"]
    left = U + tail_blind_form(n, g, w)
    assert abs(left - 1 / (4 * R)) < 1e-5
    frozen[R] = (U - 5 / 32, shift, left)
assert abs(frozen[8.0][1]) < 1e-3
assert abs(frozen[12.0][1]) < abs(frozen[8.0][1]) / 20


# ---------- H2+ itself ----------
def spheroidal_energy(R):
    """Independent variational energy, Laguerre x Legendre basis."""
    xi, eta, w = spheroidal_grid(R)
    a = 0.6 * R
    y = 2 * a * (xi - 1)
    L = laguerre.lagvander(y, 6)
    dL = -(np.cumsum(L, axis=1) - L)
    decay = np.exp(-y / 2)[:, None]
    X, dX = L * decay, 2 * a * (dL - L / 2) * decay
    Y = legendre.legvander(eta, 12)[:, ::2]
    dY = legendre.legval(eta, legendre.legder(np.eye(13))).T[:, ::2]

    def product(p, q):
        return np.einsum("gi,gj->gij", p, q).reshape(len(xi), -1)

    f, fx, fe = product(X, Y), product(dX, Y), product(X, dY)
    metric = w * 4 / R**2 / (xi**2 - eta**2)
    H = 0.5 * (fx.T @ (fx * (metric * (xi**2 - 1))[:, None])
               + fe.T @ (fe * (metric * (1 - eta**2))[:, None]))
    H -= f.T @ (f * (w * 4 * xi / (R * (xi**2 - eta**2)))[:, None])
    S = f.T @ (f * w[:, None])
    return eigh(H, S, eigvals_only=True)[0] + 1 / R


basis = [[0, [0.035 * 2.5**k, 1.0]] for k in range(12)]
basis += [[1, [0.08 * 2.7**k, 1.0]] for k in range(5)]
basis += [[2, [e, 1.0]] for e in (0.3, 1.0)]
distances = (2.0, 4.0, 6.0, 8.0, 12.0, 16.0)
table, basis_gap = {}, {}
for R in distances:
    mol = gto.M(atom=[["H", (0, 0, -R / 2)], ["H", (0, 0, R / 2)]],
                unit="Bohr", basis={"H": basis}, charge=1, spin=1, verbose=0)
    hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    energies, orbitals = eigh(hcore, mol.intor("int1e_ovlp"))
    c = orbitals[:, 0]
    E = energies[0] + 1 / R
    dm = np.outer(c, c)
    U = 0.5 * np.sum(dm * scf.hf.get_jk(mol, dm, hermi=1)[0])
    xi, eta, w = spheroidal_grid(R)
    rho_axis = R / 2 * np.sqrt((xi**2 - 1) * (1 - eta**2))
    points = np.column_stack((rho_axis, 0 * xi, R / 2 * xi * eta))
    psi = mol.eval_gto("GTOval_sph_deriv1", points) @ c
    n = psi[0]**2
    g = 2 * np.abs(psi[0]) * np.sqrt(np.sum(psi[1:]**2, axis=0))
    assert abs(np.dot(w, n) - 1) < 1e-5
    Exc = {f: xc_energy(FULL[f], KIND[f], n, g, w) for f in FULL}
    assert abs(scan_closed_form(n, g, w) - Exc["SCAN"]) < 1e-5
    table[R] = (E, U, Exc["SCAN"], {f: U + Exc[f] for f in FULL})
    if R in (2.0, 8.0):
        basis_gap[R] = E - spheroidal_energy(R)
        assert -1e-6 < basis_gap[R] < 3e-4
    if R >= 12:
        # 5 percent of the tail allows for polarization and overlap
        assert abs(U - 5 / 32 - 1 / (4 * R)) < 0.05 / (4 * R)
        for f in ("TPSS", "SCAN"):
            rest = table[R][3][f] - D_inf[f] - 1 / (4 * R)
            assert abs(rest) < 0.05 / (4 * R)
curve = {R: table[R][0] + table[R][3]["SCAN"] for R in distances}
assert curve[16.0] < curve[12.0] < curve[8.0]
assert curve[16.0] < -0.55

# ---------- report ----------
print("All energies in hartree, distances in bohr, unless stated")
print(f"H atom: Hartree energy U = {U1:.6f}")
print("functional  Exc[H]     D[H]       Exc[H/2]   Dinf")
for f in FULL:
    print(f"{f:10s} {E_atom[f]:10.6f} {E_atom[f] + U1:10.6f} "
          f"{E_half[f]:10.6f} {D_inf[f]:10.6f}")
print(f"U of half an H atom = {Uh:.6f}")
print(f"Correlation energy of H: TPSS {corr_atom['TPSS']:.1e}, "
      f"SCAN {corr_atom['SCAN']:.1e}")
print(f"Slater exchange: H {slater1:.6f}, half atom {slater_half:.6f}")
print(f"SCAN Dinf = {D_inf['SCAN'] * EV:.3f} eV")
print(f"TPSS Dinf = {D_inf['TPSS'] * EV:.3f} eV")
print("H2+ on its one-electron ground-state density")
print("R     E(no SIE)   U          Exc(SCAN)  E(SCAN)")
for R in distances:
    E, U, exc_scan, D = table[R]
    print(f"{R:4.0f} {E:10.5f} {U:10.5f} {exc_scan:10.5f} {curve[R]:10.5f}")
print("Self-interaction error D(R)")
print("R     LSDA      PBE       TPSS      SCAN      SCAN law")
for R in distances:
    D = table[R][3]
    print(f"{R:4.0f} " + " ".join(f"{D[f]:9.5f}" for f in FULL)
          + f" {D_inf['SCAN'] + 1 / (4 * R):9.5f}")
print("Gaussian minus spheroidal energy: "
      + ", ".join(f"R={R:.0f}: {d:.1e}" for R, d in basis_gap.items()))
print("Frozen half atoms: U-5/32, SCAN shift, error of n^4/|grad n|^2 form")
for R, (tail, shift, left) in frozen.items():
    print(f"R={R:3.0f}: {tail:.6f}, {shift:.2e}, {left:.6f}")
print(f"SCAN, infinite R, unrelaxed energy = {-0.5 + D_inf['SCAN']:.6f}")
print(f"SCAN, infinite R, relaxed energy = {best.fun:.6f}")
print(f"Relaxed orbital exponent = {best.x:.4f} per bohr")
print("tests ok")
```

It prints:

```
All energies in hartree, distances in bohr, unless stated
H atom: Hartree energy U = 0.312500
functional  Exc[H]     D[H]       Exc[H/2]   Dinf
LSDA        -0.290180   0.022320  -0.116346  -0.076443
PBE         -0.311917   0.000583  -0.128906  -0.101562
TPSS        -0.312500  -0.000000  -0.126713  -0.097175
SCAN        -0.312499   0.000001  -0.123496  -0.090743
U of half an H atom = 0.078125
Correlation energy of H: TPSS -4.0e-16, SCAN -8.1e-12
Slater exchange: H -0.268037, half atom -0.106371
SCAN Dinf = -2.469 eV
TPSS Dinf = -2.644 eV
H2+ on its one-electron ground-state density
R     E(no SIE)   U          Exc(SCAN)  E(SCAN)
   2   -0.60262    0.33074   -0.33573   -0.60761
   4   -0.54606    0.22860   -0.25135   -0.56881
   6   -0.51190    0.19543   -0.23875   -0.55521
   8   -0.50253    0.18589   -0.24329   -0.55993
  12   -0.50016    0.17700   -0.24670   -0.56986
  16   -0.50003    0.17188   -0.24695   -0.57510
Self-interaction error D(R)
R     LSDA      PBE       TPSS      SCAN      SCAN law
   2   0.01945  -0.00556  -0.00706  -0.00499   0.03426
   4  -0.00778  -0.02914  -0.02638  -0.02275  -0.02824
   6  -0.02977  -0.05316  -0.04861  -0.04331  -0.04908
   8  -0.04345  -0.06823  -0.06373  -0.05740  -0.05949
  12  -0.05543  -0.08053  -0.07614  -0.06970  -0.06991
  16  -0.06077  -0.08589  -0.08150  -0.07507  -0.07512
Gaussian minus spheroidal energy: R=2: 1.5e-05, R=8: 4.0e-05
Frozen half atoms: U-5/32, SCAN shift, error of n^4/|grad n|^2 form
R=  8: 0.031249, -3.76e-05, 0.031242
R= 12: 0.020833, -2.71e-07, 0.020833
R= 16: 0.015625, -1.38e-09, 0.015625
SCAN, infinite R, unrelaxed energy = -0.590743
SCAN, infinite R, relaxed energy = -0.594860
Relaxed orbital exponent = 1.0907 per bohr
tests ok
```
